**Supercooling criterion with density change, tested by freezing a melt layer by layer**

The program tests $G_c=\beta|m|(1-k)x_sV/(kD)$, the smallest liquid gradient that leaves no constitutionally supercooled melt ahead of a planar front. Here $\beta=\rho_s/\rho_l$, $m$ is the liquidus slope, $k$ the partition coefficient in atomic fractions, $x_s$ the crystal composition, $V$ the crystal growth rate and $D$ the solute diffusivity in the melt. A resting melt is frozen one layer at a time with atoms conserved, and $G_c$ is read off as the steepest chord of the liquidus temperature. The program asserts that the extrapolated steady values agree with the formula within 0.2 percent, for real and for equal densities. It also asserts agreement for the initial transient within 0.5 percent and for a stirred film within 0.3 percent, and it tests the liquidus slope, the factor for volume concentrations and the fields of a rippled front. With 2.33 g/cm³ for solid silicon, its room-temperature density, and 2.57 g/cm³ for the liquid, the output gives $\beta=0.9066$, and $G_c$ falls from 7.73 to 7.01 K/cm. The solid is slightly less dense at the melting point, which makes the reduction somewhat larger. At 600 s into the transient the reduction is 13.8 percent. With latent heat and capillarity included, the computed breakdown of the front comes at about 1.2 K/cm, well below the supercooling limit.

## Verification by program

```python
"""Constitutional supercooling with density change on freezing.

Result under test: the smallest liquid gradient G that leaves no supercooled
melt ahead of a planar front is
    G_c = beta * |m| * (1 - k) * x_s * V / (k * D),   beta = rho_s / rho_l
V   crystal thickness grown per time     D  solute diffusivity in the melt
x_s solute atomic fraction in crystal    k  x_solid / x_liquid at the front
m   liquidus slope (K per atomic fraction)
rho_s, rho_l  densities of solid and liquid
Independent road: a resting melt is frozen layer by layer with atoms conserved,
and G_c is read off as the steepest chord of the liquidus temperature.
All quantities are in SI units unless a name or label says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy.constants import R
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

# Rough, round parameters for heavily doped silicon
rho_s, rho_l = 2330.0, 2570.0
k, x0, D, V = 0.3, 2.0e-3, 2.0e-8, 1.0e-5
T_melt, latent_mol, molar_mass = 1687.0, 5.0e4, 28.085e-3
cond_l, cond_s, heat_cap_l, surf_energy = 60.0, 22.0, 1000.0, 0.4
G_imposed = 740.0
t_transient = 600.0
film = 5.0e-4

beta = rho_s / rho_l
V_l = beta * V
slope = R * T_melt**2 / latent_mol * (1 - k)      # |m|


def liquidus(x):
    """Ideal-solution liquidus with constant k and constant latent heat."""
    return 1 / (1 / T_melt + R / latent_mol * (np.log1p(-k * x) - np.log1p(-x)))


slope_numeric = (T_melt - liquidus(1e-5)) / 1e-5
assert abs(slope_numeric / slope - 1) < 1e-4


def freeze_layers(density_l, length, cells, t_end):
    """Freeze melt layers one at a time; return times, x at front, G_c."""
    h = length / cells
    dt = density_l * h / (rho_s * V)              # time to freeze one layer
    r = D * dt / h**2
    bands = np.zeros((3, cells))
    bands[0, 1:] = -r
    bands[1, :] = 1 + 2 * r
    bands[1, 0] = 1 + r
    bands[2, :-1] = -r
    distance = h * np.arange(1, cells)
    x = np.full(cells, x0)
    times, front, critical = [0.0], [x0], [0.0]
    for step in range(1, int(np.ceil(t_end / dt)) + 1):
        rejected = (1 - k) * x[0]
        x = np.append(x[1:], x0)
        x[0] += rejected
        x[-1] += r * x0                           # melt beyond is at x0
        x = solve_banded((1, 1), bands, x, check_finite=False)
        times.append(step * dt)
        front.append(x[0])
        critical.append(slope * np.max((x[0] - x[1:]) / distance))
    return np.array(times), np.array(front), np.array(critical)


def extrapolated(density_l, length, cells, sample_times):
    """Remove the error linear in layer thickness; also return the finer run."""
    results = []
    for n in (cells, 2 * cells):
        t, front, critical = freeze_layers(density_l, length, n, max(sample_times))
        assert np.all(np.diff(front) > -1e-12)    # front composition rises
        results.append(np.array([np.interp(sample_times, t, front),
                                 np.interp(sample_times, t, critical)]))
    coarse, fine = results
    return 2 * fine - coarse, fine


# Steady state and transient, with real and with equal densities
G_classic = slope * (1 - k) * x0 * V / (k * D)
G_density = beta * G_classic
t_steady = 80 * D / V**2
samples = [t_transient, t_steady]
sim_real, fine_real = extrapolated(rho_l, 15 * D / V, 750, samples)
sim_equal, _ = extrapolated(rho_s, 15 * D / V, 750, samples)
assert abs(sim_real[0, 1] / (x0 / k) - 1) < 2e-3
assert abs(sim_real[1, 1] / G_density - 1) < 2e-3
assert abs(sim_equal[1, 1] / G_classic - 1) < 2e-3
ratio_sim = sim_real[1, 1] / sim_equal[1, 1]
assert abs(ratio_sim - beta) < 2e-3
assert sim_real[1, 1] < G_imposed < sim_equal[1, 1]

# Same physics in concentrations per volume
k_vol = beta * k
factor_vol = (beta - k_vol) / (1 - k_vol)
conc_gradient = rho_l * sim_real[1, 1] / slope
classic_vol = V * rho_l * sim_real[0, 1] * (1 - k_vol) / D
assert abs(conc_gradient / classic_vol - factor_vol) < 2e-3


def front_transient(speed, time):
    """Front composition from numerical inversion of its Laplace transform."""
    def transform(s):
        q = mp.mpf(1) / 2 + mp.sqrt(mp.mpf(1) / 4 + s)
        return (1 - k) / (s * (q - 1 + k))
    tau = speed**2 * time / D
    return x0 * (1 + float(mp.invertlaplace(transform, tau, method='talbot')))


xt_real = front_transient(V_l, t_transient)
xt_equal = front_transient(V, t_transient)
Gt_real = slope * (1 - k) * V_l * xt_real / D
Gt_equal = slope * (1 - k) * V * xt_equal / D
for simulated, predicted in ((sim_real[0, 0], xt_real), (sim_equal[0, 0], xt_equal),
                             (sim_real[1, 0], Gt_real), (sim_equal[1, 0], Gt_equal)):
    assert abs(simulated / predicted - 1) < 5e-3  # layer-thickness error
assert Gt_real / Gt_equal < beta - 0.01

# Stirred melt: composition held at x0 beyond a thin film
x_film = x0 / (k + (1 - k) * np.exp(-V_l * film / D))
G_film = slope * (1 - k) * V_l * x_film / D
sim_film, _ = extrapolated(rho_l, film, 50, [200.0])
assert abs(sim_film[0, 0] / x_film - 1) < 3e-3
assert abs(sim_film[1, 0] / G_film - 1) < 3e-3

# Breakdown of the front: stationary ripple with capillarity and latent heat
latent_kg = latent_mol / molar_mass
capillary = surf_energy * T_melt / (rho_s * latent_kg)
p = V_l / D


def solute_factor(w):
    w_star = p / 2 + np.sqrt(p**2 / 4 + w**2)
    return (w_star - p) / (w_star - (1 - k) * p)


def required_mean_gradient(w):
    return G_density * solute_factor(w) - capillary * w**2


best = minimize_scalar(lambda u: -required_mean_gradient(np.exp(u)),
                       bounds=(np.log(0.1 * p), np.log(1000 * p)), method='bounded')
w_best = np.exp(best.x)
G_mean_onset = -best.fun
scan = np.exp(np.linspace(np.log(0.01 * p), np.log(1000 * p), 4000))
assert np.max(required_mean_gradient(scan)) <= G_mean_onset * (1 + 1e-6)

for W in (1.0, w_best / p):                       # ripple field, lengths in 1/p
    grid = np.linspace(0, 20 / W, 400)
    guess = np.vstack([np.exp(-W * grid), -W * np.exp(-W * grid)])
    mode = solve_bvp(lambda z, a: np.vstack([a[1], W**2 * a[0] - a[1]]),
                     lambda a, b: np.array([a[1] + (1 - k) * a[0] + k, b[0]]),
                     grid, guess, tol=1e-7, max_nodes=20000)
    assert mode.success
    assert abs(mode.sol(0)[0] / (1 - solute_factor(W * p)) - 1) < 1e-3

heat_release = rho_s * latent_kg * V
G_liquid_onset = ((cond_s + cond_l) * G_mean_onset - heat_release) / (2 * cond_l)
G_solid_onset = (cond_l * G_liquid_onset + heat_release) / cond_s
ripple_T = np.linalg.solve([[1.0, -1.0], [cond_l, cond_s]],
                           [G_solid_onset - G_liquid_onset, 0.0])
assert abs((G_liquid_onset + ripple_T[0]) / G_mean_onset - 1) < 1e-9
G_solid_at_Gc = (cond_l * G_density + heat_release) / cond_s
G_mean_at_Gc = (cond_l * G_density + cond_s * G_solid_at_Gc) / (cond_l + cond_s)

# Further neglected effects
x_i = x0 / k
dx = 1e-5
local_slope = (liquidus(x_i - dx) - liquidus(x_i + dx)) / (2 * dx)
thermal_diff = cond_l / (rho_l * heat_cap_l)
rho_l_alt = 2500.0


def show(label, value, unit, form='.4g'):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("solid density", rho_s / 1000, "g/cm^3")
show("liquid density", rho_l / 1000, "g/cm^3")
show("density ratio beta", beta, "", ".4f")
show("reduction of critical G/V", 100 * (1 - beta), "percent", ".2f")
show("partition coefficient k", k, "")
show("crystal composition", 100 * x0, "atomic percent")
show("diffusivity", D, "m^2/s")
show("growth rate V", V * 1e6, "um/s")
show("liquid speed toward front", V_l * 1e6, "um/s")
show("melting temperature", T_melt, "K")
show("latent heat", latent_mol / 1000, "kJ/mol")
show("liquidus slope m", -slope, "K per atomic fraction")
show("steady liquid composition at front", 100 * x_i, "atomic percent")
show("solute layer D/V_l", D / V_l * 1000, "mm")
show("critical G, equal densities", G_classic / 100, "K/cm")
show("critical G, real densities", G_density / 100, "K/cm")
show("critical G/V, equal densities", G_classic / V * 1e-4, "K s/cm^2")
show("critical G/V, real densities", G_density / V * 1e-4, "K s/cm^2")
show("imposed gradient", G_imposed / 100, "K/cm")
show("layer model, critical G, equal densities", sim_equal[1, 1] / 100, "K/cm")
show("layer model, critical G, real densities", sim_real[1, 1] / 100, "K/cm")
show("layer model, ratio of the two", ratio_sim, "", ".4f")
show("layer model, shift by extrapolation",
     100 * (sim_real[1, 1] / fine_real[1, 1] - 1), "percent", ".2f")
show("k per volume", k_vol, "")
show("factor for formula with k per volume", factor_vol, "", ".4f")
show("transient time", t_transient, "s")
show("crystal grown by then", V * t_transient * 1000, "mm")
show("transient front liquid, equal densities", 100 * xt_equal, "atomic percent")
show("transient front liquid, real densities", 100 * xt_real, "atomic percent")
show("transient critical G, equal densities", Gt_equal / 100, "K/cm")
show("transient critical G, real densities", Gt_real / 100, "K/cm")
show("transient reduction", 100 * (1 - Gt_real / Gt_equal), "percent", ".2f")
show("stirred film thickness", film * 1000, "mm")
show("stirred front liquid, same melt", 100 * x_film, "atomic percent")
show("stirred critical G, same melt", G_film / 100, "K/cm")
show("liquid heat conductivity", cond_l, "W/(m K)")
show("solid heat conductivity", cond_s, "W/(m K)")
show("surface energy", surf_energy, "J/m^2")
show("capillary constant", capillary, "K m")
show("solid gradient at supercooling limit", G_solid_at_Gc / 100, "K/cm")
show("mean gradient at supercooling limit", G_mean_at_Gc / 100, "K/cm")
show("mean gradient at front breakdown", G_mean_onset / 100, "K/cm")
show("capillary lowering of that gradient",
     100 * (1 - G_mean_onset / G_density), "percent", ".2f")
show("ripple wavelength at breakdown", 2 * np.pi / w_best * 1000, "mm")
show("liquid gradient at front breakdown", G_liquid_onset / 100, "K/cm")
show("liquidus slope change at front composition",
     100 * (local_slope / slope - 1), "percent", ".2f")
show("liquid heat capacity", heat_cap_l, "J/(kg K)")
show("D over thermal diffusivity", D / thermal_diff, "", ".2g")
show("alternative liquid density", rho_l_alt / 1000, "g/cm^3")
show("reduction with that density", 100 * (1 - rho_s / rho_l_alt), "percent", ".2f")
print("all tests passed")
```

Running it gives:

```
solid density: 2.33 g/cm^3
liquid density: 2.57 g/cm^3
density ratio beta: 0.9066
reduction of critical G/V: 9.34 percent
partition coefficient k: 0.3
crystal composition: 0.2 atomic percent
diffusivity: 2e-08 m^2/s
growth rate V: 10 um/s
liquid speed toward front: 9.066 um/s
melting temperature: 1687 K
latent heat: 50 kJ/mol
liquidus slope m: -331.3 K per atomic fraction
steady liquid composition at front: 0.6667 atomic percent
solute layer D/V_l: 2.206 mm
critical G, equal densities: 7.73 K/cm
critical G, real densities: 7.008 K/cm
critical G/V, equal densities: 7730 K s/cm^2
critical G/V, real densities: 7008 K s/cm^2
imposed gradient: 7.4 K/cm
layer model, critical G, equal densities: 7.728 K/cm
layer model, critical G, real densities: 7.007 K/cm
layer model, ratio of the two: 0.9066
layer model, shift by extrapolation: 0.89 percent
k per volume: 0.272
factor for formula with k per volume: 0.8717
transient time: 600 s
crystal grown by then: 6 mm
transient front liquid, equal densities: 0.4954 atomic percent
transient front liquid, real densities: 0.471 atomic percent
transient critical G, equal densities: 5.744 K/cm
transient critical G, real densities: 4.951 K/cm
transient reduction: 13.80 percent
stirred film thickness: 0.5 mm
stirred front liquid, same melt: 0.2331 atomic percent
stirred critical G, same melt: 2.45 K/cm
liquid heat conductivity: 60 W/(m K)
solid heat conductivity: 22 W/(m K)
surface energy: 0.4 J/m^2
capillary constant: 1.627e-07 K m
solid gradient at supercooling limit: 37.97 K/cm
mean gradient at supercooling limit: 15.31 K/cm
mean gradient at front breakdown: 6.791 K/cm
capillary lowering of that gradient: 3.10 percent
ripple wavelength at breakdown: 0.9381 mm
liquid gradient at front breakdown: 1.184 K/cm
liquidus slope change at front composition: 0.61 percent
liquid heat capacity: 1000 J/(kg K)
D over thermal diffusivity: 0.00086
alternative liquid density: 2.5 g/cm^3
reduction with that density: 6.80 percent
all tests passed
```
